**Quadratic Zeeman shift within one LS term**

For a term with quantum numbers L and S, the squared matrix element of Lz + 2Sz between levels J and J−1 at projection M is F_J(J² − M²). The resulting second-order shift is β²(a_J + b_J M²), where β = μ_B B and a_J, b_J follow from the strengths F_J and the zero-field level intervals. The program builds explicit matrices in the product basis and asserts the matrix elements, the restriction to neighbouring levels and the top-state identities for seven terms. It also asserts the shift formula against numerical diagonalization with irregular level spacings, and the sign of the element against Clebsch-Gordan coefficients for two terms. The output treats a model ³D term with β/A = 0.1, where A is the spin-orbit constant. The quadratic shift of its J = 2 level changes sign between |M| = 1 and |M| = 2. A field scan for J = 1, M = 0 shows the second-order result departing from diagonalization by about 10% at β = A.

## Verification by program

```python
"""
Second-order Zeeman effect inside one LS term (Hartree atomic units).

Result under test, with beta = mu_B*B = B/2 and D_J = E_J - E_(J-1):
  |<J-1,M| Lz + 2 Sz |J,M>|^2 = F_J (J^2 - M^2)
  F_J = [J^2-(L-S)^2] [(L+S+1)^2-J^2] / [4 J^2 (4 J^2-1)]
  shift(J,M) = beta^2 (a_J + b_J M^2)
  a_J = J^2 F_J/D_J - (J+1)^2 F_(J+1)/D_(J+1)
  b_J = -F_J/D_J + F_(J+1)/D_(J+1)
L, S: orbital and spin quantum numbers; J, M: total angular momentum and
its projection; E_J: zero-field level energies; B: magnetic field.
F_J is zero if J or J-1 is not a level of the term.
The reference side uses explicit matrices in the product basis |mL,mS>.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.special import lpmv
from sympy.physics.quantum.cg import CG


def strength(L, S, J):
    """Derived F_J."""
    if J <= abs(L - S) or J > L + S:
        return 0.0
    return ((J**2 - (L - S)**2) * ((L + S + 1)**2 - J**2)
            / (4 * J**2 * (4 * J**2 - 1)))


def shift_coefficients(L, S, J, E):
    """Derived a_J and b_J for level energies E[J]."""
    a = b = 0.0
    if J - 1 in E:
        ratio = strength(L, S, J) / (E[J] - E[J - 1])
        a += J**2 * ratio
        b -= ratio
    if J + 1 in E:
        ratio = strength(L, S, J + 1) / (E[J + 1] - E[J])
        a -= (J + 1)**2 * ratio
        b += ratio
    return a, b


def angular_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


class Term:
    """Explicit matrices and numerically found |J,M> states of a term."""

    def __init__(self, L, S):
        self.L, self.S = L, S
        lz, lp = angular_matrices(L)
        sz, s_up = angular_matrices(S)
        one_l, one_s = np.eye(len(lz)), np.eye(len(sz))
        self.Lz, self.Sz = np.kron(lz, one_s), np.kron(one_l, sz)
        Lp, self.Sp = np.kron(lp, one_s), np.kron(one_l, s_up)
        self.LS = self.Lz @ self.Sz + 0.5 * (Lp @ self.Sp.T + Lp.T @ self.Sp)
        self.mtot = np.diag(self.Lz + self.Sz)
        self.states = {}
        for M in np.unique(self.mtot):
            idx = np.where(abs(self.mtot - M) < 1e-9)[0]
            values, vectors = np.linalg.eigh(self.LS[np.ix_(idx, idx)])
            for value, vector in zip(values, vectors.T):
                jj = 2 * value + L * (L + 1) + S * (S + 1)
                J = round(2 * (-0.5 + np.sqrt(abs(0.25 + jj)))) / 2
                assert abs(J * (J + 1) - jj) < 1e-9
                full = np.zeros(len(self.mtot))
                full[idx] = vector
                self.states[(J, float(M))] = full
        self.levels = sorted({J for J, M in self.states})

    def exact(self, E, beta):
        """Exact energies; in a block of fixed M the level order is kept."""
        H = beta * (self.Lz + 2 * self.Sz)
        for (J, M), v in self.states.items():
            H = H + E[J] * np.outer(v, v)
        result = {}
        for M in np.unique(self.mtot):
            idx = np.where(abs(self.mtot - M) < 1e-9)[0]
            energies = np.linalg.eigvalsh(H[np.ix_(idx, idx)])
            order = sorted((J for J in self.levels if J >= abs(M)),
                           key=lambda J: E[J])
            for J, energy in zip(order, energies):
                result[(J, float(M))] = energy
        return result


# Matrix elements, selection rule, and top-state identities
g_spin = abs(physical_constants["electron g factor"][0])
terms = [Term(L, S) for L, S in
         [(1, 0.5), (1, 1), (2, 0.5), (2, 1), (2, 1.5), (3, 2), (1, 2)]]
for t in terms:
    L, S = t.L, t.S
    for (J, M), ket in t.states.items():
        for J2 in t.levels:
            if J2 == J or (J2, M) not in t.states:
                continue
            bra = t.states[(J2, M)]
            upper = max(J, J2)
            expected = (strength(L, S, upper) * (upper**2 - M**2)
                        if abs(J - J2) == 1 else 0.0)
            for g in (2.0, g_spin):
                element = bra @ (t.Lz + g * t.Sz) @ ket
                assert abs(element**2 - (g - 1)**2 * expected) < 1e-10
        if (J - 1, M - 1) in t.states:
            element = t.states[(J - 1, M - 1)] @ t.Sp.T @ ket
            assert abs(element**2 - strength(L, S, J)
                       * (J + M) * (J + M - 1)) < 1e-10
    for J in t.levels:
        top = t.states[(J, J)]
        mean = top @ t.Sz @ top
        mean_formula = ((J * (J + 1) + S * (S + 1) - L * (L + 1))
                        / (2 * (J + 1)))
        F_next = strength(L, S, J + 1)
        raised = t.Sp @ top
        variance = top @ t.Sz @ t.Sz @ top - mean**2
        assert abs(mean - mean_formula) < 1e-10
        assert abs(raised @ raised - (2*J + 1) * (2*J + 2) * F_next) < 1e-10
        assert abs(variance - (2 * J + 1) * F_next) < 1e-10

# Factorization of S(S+1) - m(m+1), with K = J+1
K, Ls, Ss = sp.symbols("K L S", positive=True)
m_top = (K * (K - 1) + Ss * (Ss + 1) - Ls * (Ls + 1)) / (2 * K)
factored = (K**2 - (Ls - Ss)**2) * ((Ls + Ss + 1)**2 - K**2) / (4 * K**2)
assert sp.simplify(Ss * (Ss + 1) - m_top * (m_top + 1) - factored) == 0

# Sign with standard Clebsch-Gordan coefficients, L coupled first
for L, S in [(1, 1), (2, 1)]:
    for J in range(abs(L - S) + 1, L + S + 1):
        for M in range(-J + 1, J):
            element = sum(
                ms * float(CG(L, M - ms, S, ms, J, M).doit())
                * float(CG(L, M - ms, S, ms, J - 1, M).doit())
                for ms in range(-S, S + 1) if abs(M - ms) <= L)
            root = np.sqrt(strength(L, S, J) * (J**2 - M**2))
            assert abs(element + root) < 1e-10

# Shift against the even part of exact energies, irregular level spacings
irregular = [0.0, 1.0, 0.35, -0.8, 2.1]
small = 3e-4
for t in terms:
    E = dict(zip(t.levels, irregular))
    plus, minus = t.exact(E, small), t.exact(E, -small)
    for (J, M) in t.states:
        curvature = ((plus[(J, M)] + minus[(J, M)]) / 2 - E[J]) / small**2
        a, b = shift_coefficients(t.L, t.S, J, E)
        # neglected fourth order is of relative size small^2/spacing^2
        assert abs(curvature - (a + b * M**2)) < 1e-5

# Worked example: model 3D term with H0 = A L.S
L, S = 2, 1
A, B = 1e-4, 2e-5
beta = B / 2
term = Term(L, S)
E = {J: float(np.mean([v @ (A * term.LS) @ v
                       for (J2, M), v in term.states.items() if J2 == J]))
     for J in term.levels}
for J in term.levels[1:]:
    assert abs(E[J] - E[J - 1] - A * J) < 1e-14
coef = {J: shift_coefficients(L, S, J, E) for J in term.levels}
exact = term.exact(E, beta)
g_factor = {J: 1 + (term.states[(J, J)] @ term.Sz @ term.states[(J, J)]) / J
            for J in term.levels}


def quadratic(J, M, field_energy):
    return field_energy**2 * (coef[J][0] + coef[J][1] * M**2)


for M in range(-3, 4):
    total = sum(quadratic(J, M, beta) for J in term.levels if J >= abs(M))
    assert abs(total) < 1e-18
assert abs(quadratic(3, 3, beta)) < 1e-18
assert abs(exact[(3, 3)] - E[3] - beta * g_factor[3] * 3) < 1e-16
assert quadratic(2, 1, beta) > 0 > quadratic(2, 2, beta)


def remainder(J, M, field_energy):
    """Exact energy minus zeroth, first and second order."""
    energy = term.exact(E, field_energy)[(J, M)]
    return (energy - E[J] - field_energy * g_factor[J] * M
            - quadratic(J, M, field_energy))


ratio_cubic = remainder(1, 1, beta) / remainder(1, 1, beta / 2)
ratio_quartic = remainder(1, 0, beta) / remainder(1, 0, beta / 2)
assert 7.5 < ratio_cubic < 8.5
assert 15 < ratio_quartic < 17

# Diamagnetic angular factor for one d electron: constant plus M^2
x, w = np.polynomial.legendre.leggauss(20)
sin2 = []
for ml in range(2, -3, -1):
    density = w * lpmv(abs(ml), 2, x)**2
    sin2.append(np.sum(density * (1 - x**2)) / np.sum(density))
sin2_matrix = np.kron(np.diag(sin2), np.eye(3))
dia = [term.states[(3, M)] @ sin2_matrix @ term.states[(3, M)]
       for M in range(4)]
slopes = [(dia[M] - dia[0]) / M**2 for M in (1, 2, 3)]
assert max(slopes) - min(slopes) < 1e-10 and abs(slopes[0]) > 1e-3
sum_r2 = 20.0
diamagnetic = B**2 * sum_r2 / 12

tesla = physical_constants["atomic unit of mag. flux density"][0]
MHz = physical_constants["hartree-hertz relationship"][0] / 1e6
print(f"Model term: L = {L}, S = {S}")
print(f"Spin-orbit constant A = {A:.1e} hartree")
print(f"Field B = {B:.1e} a.u. = {B * tesla:.3f} T")
print(f"beta = mu_B B = {beta:.1e} hartree, beta/A = {beta / A:.2f}")
print(f"Electron g = {g_spin:.6f}, factor (g-1)^2 = {(g_spin - 1)**2:.6f}")
for J in term.levels:
    print(f"J={J:.0f}: E_J = {E[J]:+.4e} hartree, g_J = {g_factor[J]:.6f}, "
          f"F_J = {strength(L, S, J):.6f}")
for J in term.levels:
    print(f"J={J:.0f}: A*a_J = {A * coef[J][0]:+.6f}, "
          f"A*b_J = {A * coef[J][1]:+.6f} (dimensionless)")
print("Shifts in 1e-7 hartree: linear, quadratic, exact minus linear")
for J in term.levels:
    for M in range(-int(J), int(J) + 1):
        linear = beta * g_factor[J] * M
        rest = exact[(J, M)] - E[J] - linear
        print(f"J={J:.0f} M={M:+d}: {linear * 1e7:+10.4f} "
              f"{quadratic(J, M, beta) * 1e7:+9.4f} {rest * 1e7:+9.4f}")
for M in range(3):
    print(f"J=2 |M|={M}: quadratic shift = "
          f"{quadratic(2, M, beta) * MHz:+.1f} MHz")
print(f"Remainder ratio, B to B/2, J=1 M=1: {ratio_cubic:.3f}")
print(f"Remainder ratio, B to B/2, J=1 M=0: {ratio_quartic:.3f}")
print("Field scan for J=1 M=0, shifts in units of A: quadratic, exact")
for scaled in (0.1, 0.3, 1.0):
    true_shift = term.exact(E, scaled * A)[(1, 0)] - E[1]
    print(f"beta/A={scaled:.1f}: {quadratic(1, 0, scaled * A) / A:+.6f} "
          f"{true_shift / A:+.6f}")
print(f"Assumed sum of <r^2> = {sum_r2:.1f} bohr^2")
print(f"Isotropic diamagnetic shift = {diamagnetic:.3e} hartree")
print(f"Its ratio to |quadratic shift| of J=1 M=0: "
      f"{diamagnetic / abs(quadratic(1, 0, beta)):.5f}")
print("all assertions hold")
```

Output:

```
Model term: L = 2, S = 1
Spin-orbit constant A = 1.0e-04 hartree
Field B = 2.0e-05 a.u. = 4.701 T
beta = mu_B B = 1.0e-05 hartree, beta/A = 0.10
Electron g = 2.002319, factor (g-1)^2 = 1.004644
J=1: E_J = -3.0000e-04 hartree, g_J = 0.500000, F_J = 0.000000
J=2: E_J = -1.0000e-04 hartree, g_J = 1.166667, F_J = 0.150000
J=3: E_J = +2.0000e-04 hartree, g_J = 1.333333, F_J = 0.044444
J=1: A*a_J = -0.300000, A*b_J = +0.075000 (dimensionless)
J=2: A*a_J = +0.166667, A*b_J = -0.060185 (dimensionless)
J=3: A*a_J = +0.133333, A*b_J = -0.014815 (dimensionless)
Shifts in 1e-7 hartree: linear, quadratic, exact minus linear
J=1 M=-1:   -50.0000   -2.2500   -2.3257
J=1 M=+0:    +0.0000   -3.0000   -2.9967
J=1 M=+1:   +50.0000   -2.2500   -2.1759
J=2 M=-2:  -233.3333   -0.7407   -0.7489
J=2 M=-1:  -116.6667   +1.0648   +1.1340
J=2 M=+0:    +0.0000   +1.6667   +1.6634
J=2 M=+1:  +116.6667   +1.0648   +0.9973
J=2 M=+2:  +233.3333   -0.7407   -0.7324
J=3 M=-3:  -400.0000   +0.0000   +0.0000
J=3 M=-2:  -266.6667   +0.7407   +0.7489
J=3 M=-1:  -133.3333   +1.1852   +1.1917
J=3 M=+0:    +0.0000   +1.3333   +1.3333
J=3 M=+1:  +133.3333   +1.1852   +1.1785
J=3 M=+2:  +266.6667   +0.7407   +0.7324
J=3 M=+3:  +400.0000   +0.0000   +0.0000
J=2 |M|=0: quadratic shift = +1096.6 MHz
J=2 |M|=1: quadratic shift = +700.6 MHz
J=2 |M|=2: quadratic shift = -487.4 MHz
Remainder ratio, B to B/2, J=1 M=1: 7.951
Remainder ratio, B to B/2, J=1 M=0: 15.972
Field scan for J=1 M=0, shifts in units of A: quadratic, exact
beta/A=0.1: -0.003000 -0.002997
beta/A=0.3: -0.027000 -0.026738
beta/A=1.0: -0.300000 -0.273073
Assumed sum of <r^2> = 20.0 bohr^2
Isotropic diamagnetic shift = 6.667e-10 hartree
Its ratio to |quadratic shift| of J=1 M=0: 0.00222
all assertions hold
```
